\section*{Biaxial Modulus and Thermal Stress of a Hexagonal c-Plane Film}

\section{The choice of modulus}

To estimate whether a gallium nitride film will crack when it cools on a silicon wafer, one multiplies the thermal strain by an elastic modulus. Two decisions are needed: whether the film may contract along its normal, and whether the calculation must be repeated for each direction in the wafer plane. For the GaN constants used below, forbidding the normal contraction makes the stress 11.5\,\% too large. The theorem settles both questions.

Axis 3 is the film normal and coincides with the crystal $c$ axis; axes 1 and 2 lie in the plane. Tension is positive. The tensor $\varepsilon_{ij}$ is the elastic strain, measured from the stress-free film at the temperature considered, and $\gamma_{ij}=2\varepsilon_{ij}$ for $i\ne j$ is the engineering shear. The $C_{ij}$ are stiffnesses in Voigt notation, at zero electric field.

\paragraph{Theorem.} Let a linearly elastic, mechanically stable hexagonal film be uniform in its plane, free of body forces, and free of traction on its top surface. If its in-plane strain is $\varepsilon$ in every direction, without in-plane shear, then the normal stress in every in-plane direction is
\begin{equation}
\sigma=M\varepsilon,\qquad M=C_{11}+C_{12}-\frac{2C_{13}^2}{C_{33}},
\label{eq:M}
\end{equation}
and the in-plane shear stress vanishes.

A traction-free surface means $\sigma_{13}=\sigma_{23}=\sigma_{33}=0$. For this orientation the shear tractions are decoupled from the in-plane stress, so it is the condition $\sigma_{33}=0$ that fixes $M$. The modulus $M$ belongs to equal strain in all in-plane directions; a film stretched along one direction needs the more general law derived below.

\section{Three lemmas and the proof}

\paragraph{Lemma 1.} The traction components $\sigma_{i3}$ vanish throughout the film.

\textit{Proof.} Equilibrium without body forces reads $\partial_1\sigma_{i1}+\partial_2\sigma_{i2}+\partial_3\sigma_{i3}=0$. In-plane uniformity removes the first two terms, so $\sigma_{i3}$ does not depend on depth. It is zero at the top and therefore zero everywhere. Near an edge or a crack the stress varies in the plane, and this argument fails. $\square$

\paragraph{Lemma 2.} With $s=\varepsilon_{11}+\varepsilon_{22}$ and $d^2=(\varepsilon_{11}-\varepsilon_{22})^2+\gamma_{12}^2$, the energy per volume of a hexagonal crystal is
\begin{align}
W={}&\tfrac14(C_{11}+C_{12})s^2+\tfrac14(C_{11}-C_{12})d^2+C_{13}s\,\varepsilon_{33}\nonumber\\
&+\tfrac12C_{33}\varepsilon_{33}^2+\tfrac12C_{44}(\gamma_{13}^2+\gamma_{23}^2).
\label{eq:W}
\end{align}

\textit{Proof.} Rotate the strain about axis 3 by an angle $\phi$, leaving the crystal fixed. For a vector, $x_1\pm ix_2$ acquires the factor $e^{\pm i\phi}$ and $x_3$ is unchanged. Strain components transform like the products $x_ix_j$. Hence the combinations
\begin{equation}
s,\ \varepsilon_{33};\qquad \varepsilon_{13}\pm i\varepsilon_{23};\qquad
\varepsilon_{11}-\varepsilon_{22}\pm2i\varepsilon_{12}
\end{equation}
acquire factors $e^{im\phi}$ with $m=0$, $m=\pm1$ and $m=\pm2$, respectively. These six combinations are independent and span all strains.

The energy is quadratic, so each of its terms is a product of two combinations and has a total $m$ between $-4$ and $4$. A hexagonal crystal is unchanged, as far as elasticity is concerned, by $\phi=60^\circ$. The products are independent, so each one present must satisfy $e^{im\pi/3}=1$. This requires $m$ to be a multiple of 6, and within the available range that means $m=0$. The allowed products are $s^2$, $s\varepsilon_{33}$, $\varepsilon_{33}^2$, $\varepsilon_{13}^2+\varepsilon_{23}^2$ and $(\varepsilon_{11}-\varepsilon_{22})^2+4\varepsilon_{12}^2=d^2$.

Call the coefficients of $s^2$ and $d^2$ $A$ and $B$. In Voigt form the energy contains $\tfrac12C_{11}\varepsilon_{11}^2+C_{12}\varepsilon_{11}\varepsilon_{22}$. Comparing the coefficients of these two products gives
\begin{equation}
A+B=\tfrac12C_{11},\qquad 2A-2B=C_{12},
\end{equation}
so $A=\tfrac14(C_{11}+C_{12})$ and $B=\tfrac14(C_{11}-C_{12})$. The other coefficients follow directly from the Voigt terms $C_{13}\varepsilon_{11}\varepsilon_{33}$, $\tfrac12C_{33}\varepsilon_{33}^2$ and $\tfrac12C_{44}\gamma_{13}^2$. Comparing $B\gamma_{12}^2$ with $\tfrac12C_{66}\gamma_{12}^2$ also gives $C_{66}=\tfrac12(C_{11}-C_{12})$. $\square$

Each term of $W$ is unchanged by any rotation about $c$, not just by $60^\circ$. A quadratic energy has too few harmonics to register the six directions of the lattice.

\paragraph{Lemma 3.} For zero traction and any perpendicular in-plane unit vectors $n,t$,
\begin{align}
\sigma_{nn}&=\tfrac12M(\varepsilon_{nn}+\varepsilon_{tt})+\tfrac12(C_{11}-C_{12})(\varepsilon_{nn}-\varepsilon_{tt}),
\label{eq:law}\\
\sigma_{nt}&=(C_{11}-C_{12})\varepsilon_{nt}.
\label{eq:shear}
\end{align}

\textit{Proof.} Stress is the derivative of $W$ with respect to strain, with engineering shear as the variable for shear stress. From Eq.~\eqref{eq:W},
\begin{equation}
\sigma_{13}=C_{44}\gamma_{13},\quad \sigma_{23}=C_{44}\gamma_{23},\quad
\sigma_{33}=C_{13}s+C_{33}\varepsilon_{33}.
\end{equation}
Stability requires $C_{44}>0$ and $C_{33}>0$. Zero traction therefore gives $\gamma_{13}=\gamma_{23}=0$ and
\begin{equation}
\varepsilon_{33}=-\frac{C_{13}}{C_{33}}s.
\label{eq:normal}
\end{equation}
The two terms of $W$ that contain $\varepsilon_{33}$ become
\begin{equation}
C_{13}s\varepsilon_{33}+\tfrac12C_{33}\varepsilon_{33}^2
=-\frac{C_{13}^2}{C_{33}}s^2+\frac{C_{13}^2}{2C_{33}}s^2
=-\frac{C_{13}^2}{2C_{33}}s^2.
\end{equation}
Adding this to $\tfrac14(C_{11}+C_{12})s^2$ gives the film energy
\begin{equation}
W_{\rm film}=\tfrac14Ms^2+\tfrac14(C_{11}-C_{12})d^2.
\label{eq:film}
\end{equation}
Its in-plane derivatives are the true stresses. The extra terms that the chain rule produces from the changing $\varepsilon_{33}$, $\gamma_{13}$ and $\gamma_{23}$ are multiplied by $\sigma_{33}$, $\sigma_{13}$ and $\sigma_{23}$, which are zero. Since $\partial s^2/\partial\varepsilon_{11}=2s$ and $\partial d^2/\partial\varepsilon_{11}=2(\varepsilon_{11}-\varepsilon_{22})$, we obtain Eq.~\eqref{eq:law} for $n$ along axis 1. Likewise $\sigma_{12}=\tfrac12(C_{11}-C_{12})\gamma_{12}=(C_{11}-C_{12})\varepsilon_{12}$. Both $s$ and $d$ keep their values when the in-plane axes are turned, so the same formulas hold for every pair $n,t$. $\square$

\paragraph{Proof of the theorem.} For equal strain, $\varepsilon_{nn}=\varepsilon_{tt}=\varepsilon$ and $\varepsilon_{nt}=0$ for every choice of $n,t$. The second term of Eq.~\eqref{eq:law} vanishes and the first is $\tfrac12M(2\varepsilon)=M\varepsilon$. Equation~\eqref{eq:shear} gives zero shear stress. $\square$

With $s=2\varepsilon$ and $d=0$, Eq.~\eqref{eq:film} gives the stored energy $W_{\rm film}=M\varepsilon^2$. The usual factor $\tfrac12$ is absent because two perpendicular stresses each contribute $\tfrac12M\varepsilon^2$.

\section{Remarks on the modulus}

\paragraph{Remark 1: Young's modulus.} Pull the film along $n$ alone, so that $\sigma_{tt}=0$, $\varepsilon_{nn}=\sigma_{nn}/E$ and $\varepsilon_{tt}=-\nu\sigma_{nn}/E$. Here $E$ and $\nu$ are the in-plane Young modulus and Poisson ratio. Adding Eq.~\eqref{eq:law} to its counterpart for $t$ gives $\sigma_{nn}+\sigma_{tt}=M(\varepsilon_{nn}+\varepsilon_{tt})$, hence
\begin{equation}
\sigma_{nn}=M\frac{1-\nu}{E}\sigma_{nn},\qquad M=\frac{E}{1-\nu}.
\end{equation}
The familiar isotropic formula survives, provided that both constants refer to the basal plane.

\paragraph{Remark 2: limits.} If $C_{13}=0$, in-plane stretching causes no normal contraction and $M=C_{11}+C_{12}$. The same value results if the normal strain is clamped, for then the last three terms of Eq.~\eqref{eq:W} do not contribute to the in-plane stress. For a fully isotropic solid, $C_{13}=C_{12}$ and $C_{33}=C_{11}$, so that $M=(C_{11}-C_{12})(C_{11}+2C_{12})/C_{11}$.

\paragraph{Remark 3: lower symmetry.} A direction-independent $M$ does not by itself require sixfold symmetry. Under equal in-plane strain, a stress that distinguishes directions, or a shear traction, could arise from products of $s$ or $\varepsilon_{33}$ with a combination having $m=\pm1$ or $\pm2$. Threefold and fourfold rotations forbid these products as well, since they admit only multiples of 3 or 4. Unequal in-plane strain separates the cases. Once the zero-traction conditions have eliminated the components $\varepsilon_{i3}$, the film energy is quadratic in $s$ and the two combinations with $m=\pm2$, so its terms have $m=0$, $\pm2$ or $\pm4$. Threefold and sixfold symmetry leave only $m=0$, and the film's response is isotropic in the plane. Fourfold symmetry also admits $m=\pm4$, and the response can then depend on direction.

Cubic Si(001) shows the difference. With the rough input values $C_{11},C_{12},C_{44}=166,64,80$~GPa, its biaxial modulus is $C_{11}+C_{12}-2C_{12}^2/C_{11}=180.7$~GPa in all in-plane directions. Now stretch it by $\varepsilon$ along one direction, with the perpendicular in-plane strain held at zero. In both cases below the free surface gives $\varepsilon_{33}=-C_{12}\varepsilon/C_{11}$. Along [100] the ratio of stress to strain is
\begin{equation}
C_{11}-C_{12}^2/C_{11}=141.3~\text{GPa}.
\end{equation}
Along [110] the strain in cube axes is $\varepsilon_{11}=\varepsilon_{22}=\varepsilon_{12}=\varepsilon/2$, and the stress is $\tfrac12(\sigma_{11}+\sigma_{22})+\sigma_{12}$. The ratio becomes
\begin{equation}
\tfrac12(C_{11}+C_{12})+C_{44}-C_{12}^2/C_{11}=170.3~\text{GPa}.
\end{equation}

\paragraph{Remark 4: other film orientations.} In an $m$-plane film the $c$ axis lies in the plane. For equal strain $\varepsilon$ along $a$ and $c$, the free surface gives the normal strain $-(C_{12}+C_{13})\varepsilon/C_{11}$. The stresses are then
\begin{align}
\sigma_a/\varepsilon&=C_{11}+C_{13}-C_{12}(C_{12}+C_{13})/C_{11},\\
\sigma_c/\varepsilon&=C_{33}+C_{13}-C_{13}(C_{12}+C_{13})/C_{11}.
\end{align}
With the GaN constants below these are 402.1 and 437.7~GPa. One biaxial modulus no longer suffices.

\section{Thermal strain and the energy released by a crack}

Let the film be stress-free at the growth temperature $T_g$ and cool by $\Delta T=T_g-T$ on a substrate too thick to yield to it. A free film would shrink by the factor $1-\alpha_f\Delta T$, where $\alpha_f$ is its mean in-plane expansion coefficient; the substrate shrinks by $1-\alpha_s\Delta T$. Bonding forces the film to the substrate's length, so
\begin{equation}
\varepsilon=\frac{1-\alpha_s\Delta T}{1-\alpha_f\Delta T}-1
=\frac{(\alpha_f-\alpha_s)\Delta T}{1-\alpha_f\Delta T}
\simeq(\alpha_f-\alpha_s)\Delta T.
\label{eq:thermal}
\end{equation}
A film that would shrink more than its substrate is left in tension. In this elastic model the stress depends on the final strain, so $M$ is taken at the final temperature.

\paragraph{Corollary.} If the normal stress along $n$ is removed while the strain along $t$ stays at $\varepsilon$, the energy released per volume is
\begin{equation}
u=\frac{\sigma^2}{2P},\qquad P=C_{11}-\frac{C_{13}^2}{C_{33}}.
\end{equation}

\textit{Proof.} The coefficient of $\varepsilon_{nn}$ in Eq.~\eqref{eq:law} is $\tfrac12(M+C_{11}-C_{12})=P$. As $\varepsilon_{nn}$ falls from $\varepsilon$ to the value $x_0$ at which the stress vanishes, the stress is $P(\varepsilon_{nn}-x_0)$. Its integral is $\tfrac12P(\varepsilon-x_0)^2$, and the initial stress is $\sigma=P(\varepsilon-x_0)$. $\square$

A long crack through a film of thickness $h$ relieves the film near its faces. Suppose, as a rough assumption, that it relieves a strip of width $h$ on each side completely. Per unit crack length the energy gained is $2uh^2$, and the cost is $\Gamma h$, where $\Gamma$ is the fracture energy per crack area, both faces included. They balance at
\begin{equation}
h_c=\frac{\Gamma}{2u}.
\label{eq:hc}
\end{equation}
This is a length scale and not a cracking criterion: doubling the assumed strip width halves it. Written as $h_c=\Gamma P/(Z\sigma^2)$, the assumed strip corresponds to $Z=1$. The elastic solution for a long channel crack gives $Z\approx2$ when film and substrate are elastically alike, and more when the film is the stiffer of the two, so Eq.~\eqref{eq:hc} overestimates the thickness at which such a crack can advance. Within this estimate $u$ is the same for all crack directions, so any preference must come from what the estimate omits, such as a fracture energy that depends on the crystal plane.

\section{Gallium nitride on silicon}

Take a 1~$\mu$m GaN film on a 1000~$\mu$m Si(111) wafer, grown at 1300~K and cooled to 300~K. Rough typical constants are $C_{11}=390$, $C_{12}=145$, $C_{13}=105$, $C_{33}=400$ and $C_{44}=100$~GPa. Then
\begin{equation}
M=390+145-\frac{2(105)^2}{400}=479.9~\text{GPa}.
\end{equation}
Solving the zero-traction equations numerically with the full stiffness tensor, for 37 in-plane directions, gives 479.9~GPa as both the smallest and the largest value. The constants $E=324.4$~GPa and $\nu=0.3240$ give the same $M$ through Remark~1.

With rough mean expansion coefficients of $5.6\times10^{-6}$ and $3.6\times10^{-6}$~K$^{-1}$ for GaN and Si,
\begin{align}
\varepsilon&=(5.6-3.6)\times10^{-6}\times1000=0.200\,\%,\\
\sigma&=479.9\times0.00200=0.960~\text{GPa}.
\end{align}
The stress is tensile. Equation~\eqref{eq:normal} gives a normal strain of $-2(105/400)\times0.200\,\%=-0.105\,\%$. The stored energy is $M\varepsilon^2=1.92$~MJ/m$^3$. With $P=362.4$~GPa, a crack can release $u=0.960^2/(2\times362.4)$~GPa, or 1.27~MJ/m$^3$, about two thirds of it. The rest is held by the strain along the crack.

For a rough $\Gamma=4$~J/m$^2$, Eq.~\eqref{eq:hc} gives $h_c\approx1.6~\mu$m. This value rests on $Z=1$. A plane-strain elastic solution with the present GaN and Si constants gives $Z\approx2.8$, which lowers the thickness to about 0.6~$\mu$m, below that of the film. With these inputs a channel crack, once formed, could therefore advance; whether a real film cracks also depends on $\Gamma$, on the flaws present and on the growth strain.

\section{What the model leaves out}

\paragraph{Growth strain and temperature.} Real GaN on silicon need not be free of stress at growth. Buffer layers of AlN and AlGaN are used to put the GaN into compression before cooling. As a scenario, let 5\,\% of a rough $-2.4\,\%$ mismatch to AlN remain. This adds $-0.12\,\%$ strain and $-0.576$~GPa, leaving 0.384~GPa of tension. Since $h_c$ varies as $\sigma^{-2}$, it rises by a factor of 6.25, to about 10~$\mu$m with $\Gamma$ and the strip width unchanged, or to about 3.5~$\mu$m with $Z\approx2.8$. Device stacks several micrometres thick therefore cannot be judged from thermal strain alone. Plastic flow of hot silicon and relaxation by dislocations are also absent here and are not sized.

The expansion data matter as well. To leading order only the difference of the two coefficients enters, so an error of $0.3\times10^{-6}$~K$^{-1}$ in either one changes the stress by 15\,\% of the example's value. The Si value used here is on the low side: measured data average to about $3.9\times10^{-6}$~K$^{-1}$ between 300 and 1300~K, which with the GaN value held fixed lowers the stress to about 0.8~GPa. Using a room-temperature Si coefficient of $2.6\times10^{-6}$~K$^{-1}$ over the whole range, with the GaN value held fixed, raises the stress to 1.440~GPa, which is 50\,\% above the example. At a use temperature of 450~K, with expansion and stiffness data held fixed, the stress is 0.816~GPa.

\paragraph{A wafer of finite thickness.} Let $M_s$ be the wafer's biaxial modulus and $h_f,h_s$ the two thicknesses. To leading order in $h_f/h_s$, the film exerts a compressive force $N=M\varepsilon h_f$ per width at the wafer's top surface. Uniform compression contributes a strain $-N/(M_sh_s)$. The moment about the midplane is $Nh_s/2$ and the bending stiffness is $M_sh_s^3/12$, so bending adds $-(Nh_s/2)(h_s/2)/(M_sh_s^3/12)=-3N/(M_sh_s)$ at the top. The film follows this surface and loses the fraction $4Mh_f/(M_sh_s)$ of its stress.

For Si(111), write the strain as $\varepsilon\delta_{ij}+qn_in_j$, with $n_in_j=\tfrac13$ in cube axes, and set $K=C_{11}+2C_{12}$. Each diagonal stress is $K(\varepsilon+q/3)$ and each off-diagonal stress is $2C_{44}q/3$. The in-plane stress is therefore $K(\varepsilon+q/3)-2C_{44}q/3$, and the normal stress exceeds it by $2C_{44}q$. Zero normal stress makes the in-plane stress $-2C_{44}q$, with $q=-3K\varepsilon/(K+4C_{44})$. Thus
\begin{equation}
M_s=\frac{6C_{44}K}{K+4C_{44}}=229.8~\text{GPa}.
\end{equation}
The leading formula gives a stress loss of 0.835\,\%; solving the force and moment balance of the two layers without expanding in $h_f/h_s$ gives 0.829\,\%.

\paragraph{Piezoelectricity.} The theorem holds at zero electric field. An insulating film without free charge instead has no strain-induced electric displacement along $c$. With piezoelectric constants $e_{31},e_{33}$, permittivity $\kappa$ at fixed strain and field $F$ along $c$, the two conditions are
\begin{align}
0&=2C_{13}\varepsilon+C_{33}\varepsilon_{33}-e_{33}F,\\
0&=2e_{31}\varepsilon+e_{33}\varepsilon_{33}+\kappa F.
\end{align}
The first gives $\varepsilon_{33}=(e_{33}F-2C_{13}\varepsilon)/C_{33}$. Define $\hat e=e_{31}-e_{33}C_{13}/C_{33}$ and $\hat\kappa=\kappa+e_{33}^2/C_{33}$. The second condition becomes $2\hat e\varepsilon+\hat\kappa F=0$. The in-plane stress is
\begin{equation}
(C_{11}+C_{12})\varepsilon+C_{13}\varepsilon_{33}-e_{31}F
=M\varepsilon-\hat eF=\left(M+\frac{2\hat e^2}{\hat\kappa}\right)\varepsilon.
\end{equation}
For rough values $e_{31}=-0.4$ and $e_{33}=0.7$~C/m$^2$ and relative permittivity 10, the modulus rises by 7.6~GPa, or 1.6\,\%. At the strain of the example the field is 0.26~MV/cm, or 26~V across 1~$\mu$m, far more than the band gap of about 3.4~eV. Free carriers and surface charge can screen such a field, so this rise is an upper limit for the strain-induced part. The spontaneous polarization and its change on cooling are not included.

\paragraph{Smaller corrections.} The denominator in Eq.~\eqref{eq:thermal} raises the strain by 0.56\,\% of its value if the mean coefficients refer to the length at $T_g$; if they refer to the room-temperature length, as tabulated means usually do, the denominator is $1+\alpha_s\Delta T$ and the strain is lowered by 0.36\,\%. If the stiffness changes by a relative amount of order $10\varepsilon$, a rough assumption, the resulting change of the stress is at most of order 2\,\%. Tilting the $c$ axis by $1^\circ$ from the normal, at fixed equal in-plane strain, changes the stress in any of the sampled directions by at most 0.04\,\%. For this example the formula for $M$ is thus better founded than the strain it multiplies. The uncertainty of the stiffness constants inserted in it is a separate matter and is not sized here. The full set of values is in the numerical output.

\section*{Calculated quantities}
\begin{verbatim}
GaN C11, C12, C13: 390, 145, 105 GPa
GaN C33, C44: 400, 100 GPa
Biaxial modulus M: 479.9 GPa
Direct solve, min and max over directions: 479.9, 479.9 GPa
C11+C12 (normal strain clamped): 535.0 GPa
Clamped value too high by: 11.5 %
In-plane Young modulus: 324.4 GPa
In-plane Poisson ratio: 0.3240 (no unit)
Plane-strain modulus P: 362.4 GPa
m-plane GaN stress/strain along c: 437.7 GPa
m-plane GaN stress/strain along a: 402.1 GPa
Si C11, C12, C44: 166, 64, 80 GPa
Si(001) biaxial modulus: 180.7 GPa
Si(001) plane-strain modulus, min and max: 141.3, 170.3 GPa
Si(111) biaxial modulus: 229.8 GPa
Growth, room, use temperature: 1300, 300, 450 K
Mean expansion GaN, Si: 5.6, 3.6 1e-6/K
Thermal in-plane strain: 0.200 %
Strain normal to film: -0.105 %
Film stress at room temperature: 0.960 GPa
Stored energy density: 1.919 MJ/m3
Energy density released by crack: 1.271 MJ/m3
Fracture energy, both faces: 4.0 J/m2
Cracking thickness scale: 1.57 um
Film, wafer thickness: 1, 1000 um
Mismatch to AlN: -2.4 %
Unrelaxed fraction of mismatch: 5 %
Neglected growth stress: -0.576 GPa
Si expansion at room temperature: 2.6 1e-6/K
Stress with that Si value throughout: 1.440 GPa
Stress at use temperature: 0.816 GPa
Stress loss, bending wafer, full solve: 0.829 %
Stress loss, leading formula: 0.835 %
Piezoelectric e31, e33: -0.4, 0.7 C/m2
Relative permittivity: 10 (no unit)
Piezoelectric rise of M: 7.59 GPa
Piezoelectric rise of M: 1.58 %
Second-order thermal strain correction: 0.56 %
Nonlinear elasticity, rough size: 2.0 %
Largest change for 1 degree tilt: 0.0368 %
\end{verbatim}
